Decibels in a linear noise formula: a bias sweep through 0.15 I_DSS

THE PROBLEM

Lecturer: A model MESFET is swept in drain current at f = 2 GHz. At each current a tuner sets the generator impedance that gives the lowest noise. The display shows N = 10 log₁₀ F in dB. Here F is the noise factor: the total output noise power per hertz divided by the part that comes from the generator resistance. Generator and transistor are at one temperature T. Find the noise coefficient K at the quietest bias from Fukui's formula:

F = 1 + Kf (f/fT) √(gm r), with Kf = 2√K and r = Rg + Rs.

Rg and Rs are the gate and source resistances, gm is the transconductance, and fT = gm/(2π Cgs).

Student: What do I know about the transistor?

Lecturer: Its parameters are assumed: r = 8 Ω, Cgs = 0.4 pF at every bias, and gm = g0 √b with g0 = 100 mA/V. The bias fraction b is I_D/I_DSS, where I_DSS is the drain current at zero gate voltage. The square root follows from the square law I_D = I_DSS (1 − V/Vp)², where V is the gate voltage and Vp the pinch-off voltage. The readings are simulated, and I will show their source later. All results carry unrounded values.

b = 0.05: gm = 22.4 mA/V, f/fT = 0.225, N = 0.619 dB
b = 0.15: gm = 38.7 mA/V, f/fT = 0.130, N = 0.577 dB
b = 0.5: gm = 70.7 mA/V, f/fT = 0.0711, N = 0.628 dB

WRONG ATTEMPT: THE K FOUND HERE IS FALSE

Student: The quietest of the three is b = 0.15, so I work there.

Line 1. The display gives F = 0.577.
Line 2. F − 1 = −0.423.
Line 3. (f/fT) √(gm r) = 0.0722.
Line 4. Kf = (F − 1) / [(f/fT) √(gm r)] = −5.85.
Line 5. K = (Kf/2)² = 8.56.

The minus sign in line 4 goes away on squaring, so my answer is K = 8.56.

THE SYMPTOM

Lecturer: The minus sign is the symptom. The output noise is the generator's share plus the transistor's share. If the two are uncorrelated, F − 1 is the ratio of the second power to the first, and it can't be negative.

Student: But the formula needs K, and my K is positive.

Lecturer: Then put it back. Kf = 2√K is the positive root, so your K predicts F = 1.42, which is 1.53 dB. The display says 0.577 dB. Your answer fails to return the reading it came from.

Student: Could one odd reading do that?

Lecturer: Look at the whole sweep. Your values of |F − 1| are 0.381, 0.423 and 0.372, in order of rising current. The largest belongs to the smallest reading, so your numbers make the quietest bias add the most noise.

THE FAULTY LINE

Student: Line 3 is only arithmetic, and line 4 solves the formula correctly. That leaves line 1.

Lecturer: Yes. Line 1 puts N where F belongs. The 1 in Fukui's formula is the generator's own share of a power ratio. It can be subtracted from F, but not from ten times a logarithm. The mended line is

F = 10^(N/10) = 1.14, so F − 1 = 0.142.

Student: If every reading had been above 1 dB, there would have been no minus sign. Would my method have worked?

Lecturer: The sign would have looked right, but the number would in general still have been wrong. N and F are equal numbers where 10 log₁₀ F = F. The left side is concave in F, so there are at most two solutions: F = 1.37 and F = 10. At every other F, line 1 changes the value.

THE MENDED DERIVATION

Student: I'd like to see why F − 1 has this form at all. Where does K come from?

Lecturer: From Pucel's two noise currents. Let id flow from drain to source and ig from gate to source, ig being in parallel with Cgs. Time dependence is exp(+jωt), with ω = 2πf, and k is Boltzmann's constant. The one-sided spectral densities are

S_id = 4kT gm P
S_ig = 4kT ω² Cgs² R/gm
S of ig id* = +jC √(S_ig S_id)

P, R and C are real and dimensionless, with P > 0, R > 0 and 0 ≤ C < 1. I leave out the gate-drain capacitance, the output conductance and the channel's charging resistance. The drain is shorted for signals.

Student: Rs sits in the common lead, so the drain current feeds back through it. You can't just add it to Rg.

Lecturer: Let's test that. The generator has voltage E and impedance ρ + jX. Put Z = ρ + r + jX and a = ω Cgs. With v across Cgs and J the drain current, the circuit gives

J = gm v + id
E = Z (ja v + ig) + v + Rs J

Eliminating v gives

J [(1 + jaZ)/gm + Rs] = E + id (1 + jaZ)/gm − ig Z.

The feedback term stands in the bracket on the left. It multiplies signal and noise alike, so it cancels from F. The thermal voltages of Rg and Rs add to E and contribute 4kTr.

Student: Then the two currents contribute the mean square of the last two terms, including their correlation.

Lecturer: Yes. With your correlation term, their contribution divided by 4kT is

(1/gm) [K a² |Z|² − 2aX (P − C√(PR)) + P],
K = P + R − 2C√(PR).

K is positive, because it equals (√P − C√R)² + R(1 − C²).

Student: The tuner can choose X. I set the derivative to zero and get aX = (P − C√(PR))/K.

Lecturer: Insert that, and the constant left over is P − (P − C√(PR))²/K = PR(1 − C²)/K. Since a²/gm = gm (f/fT)², the noise factor becomes

F = 1 + [A + B (ρ + r)²]/ρ,
A = r + PR(1 − C²)/(K gm),
B = K gm (f/fT)².

Student: Now ρ. A small ρ inflates A/ρ and a large ρ inflates Bρ, so there is a minimum at ρ² = A/B + r².

Lecturer: And its value is

Fmin = 1 + 2Br + 2√(AB + B²r²).

Here AB is of second order in f/fT, so its root is of first order. Br is of second order. To first order in f/fT, with the other quantities held fixed,

Fmin = 1 + 2 (f/fT) √[K gm r + PR(1 − C²)].

This is Pucel's minimum noise factor, and it is a power ratio from the first line to the last.

Student: Fukui's formula has no PR(1 − C²).

Lecturer: It is the limit in which K gm r is much larger than PR(1 − C²). Drop the second term and you have F = 1 + 2√K (f/fT) √(gm r), hence Kf = 2√K.

WHY THE OPTIMUM LIES AT 0.15 I_DSS

Student: You said the readings were simulated. From what?

Lecturer: From Pucel's first-order formula, with an assumed bias dependence: P = P0 (1 + b/b0) and R = R0 (1 + b/b0). The assumed constants are P0 = 0.6, R0 = 0.015, C = 0.8 and b0 = 0.15. Then K = K0 (1 + b/b0), with K0 = P0 + R0 − 2C√(P0 R0). Put s = (1 + b/b0)/√b, and the formula turns into

[(Fmin − 1)/2]² = (ω Cgs/g0)² [K0 g0 r s + P0 R0 (1 − C²) s²].

Student: Both coefficients are positive, so the noise is lowest where s is lowest. And s = 1/√b + √b/b0 is a sum of two terms whose product is fixed.

Lecturer: So the sum is smallest when they are equal, at b = b0. At low current the small gm costs noise, and at high current the growth of P and R does. The position 0.15 I_DSS is a result of this model.

Student: Isn't it circular to extract K from readings that you made from K?

Lecturer: That makes it a check. The mended route must return the K I put in, apart from the term that Fukui's limit drops.

THE MENDED ANSWER

Student: At b = 0.15 I now have F − 1 = 0.142. Dividing by 0.0722 gives Kf = 1.97, so K = 0.968.

Lecturer: The model's own value there is K = 0.926. Yours is higher because the reading contains the dropped term, and Fukui's formula books it under K:

K from Fukui = K + PR(1 − C²)/(gm r).

The excess is 4.5 percent of the model's K. With P, R and C known, you can subtract PR(1 − C²) from [(F − 1)/(2f/fT)]², divide by gm r, and recover 0.926.

Student: And the terms of second order in f/fT?

Lecturer: The closed expression for Fmin contains them. At this bias it gives 0.615 dB, against 0.577 dB from the first-order formula that made the reading.

THE SIZE OF THE ERROR

Student: So how far off was I across the sweep?

Lecturer: Compare the K from line 1 as you wrote it with the K from the mended line, both by Fukui's formula.

b = 0.05: wrong K = 4.01, mended K = 0.650
b = 0.15: wrong K = 8.56, mended K = 0.968
b = 0.5: wrong K = 12.1, mended K = 2.11

Student: At the optimum my K was too large by a factor of 8.84.

Lecturer: And |Kf| by a factor of 2.97, the square root of that. In terms of the display, your K turns a reading of 0.577 dB into a prediction of 1.53 dB, an error of 0.954 dB. The mended K returns the reading itself.